# Polar charge at a mirror twin boundary in MoSe₂

A mirror twin boundary joins two domains of a MoSe₂ layer that are reflections of each other. If it runs along a zigzag direction with period $a$ and is insulating, its charge per length obeys

$$\lambda\in\frac{e}{3a}\,\mathbb Z ,\qquad \lambda \text{ is fixed by the bulk modulo } \frac{e}{a}.$$

Two opposite boundaries at distance $W$ then differ in potential by

$$\Phi=\frac{\lambda}{\pi\varepsilon}\ln\frac{W}{a}.$$

If the bulk class of $\lambda$ excludes zero, a wide enough strip cannot stay insulating, and its boundary bands become fractionally filled. You will derive this twice. Cover the text below each question until you have an answer.

## Conventions and the model

- $e>0$, so an electron has charge $-e$. Each spin state is counted separately.
- The lattice vectors $\mathbf a_1,\mathbf a_2$ have length $a$ and enclose 120°. The cell area is $A=\sqrt3a^2/2$.
- Boundaries run along $\mathbf a_1$. The in-plane unit normal $\mathbf n$ points up, with $\mathbf a_2\cdot\mathbf n=\sqrt3a/2$.
- Domain 1 has threefold rotation symmetry $C_3$. Domain 2 is its mirror image under $\mathbf n\to-\mathbf n$, possibly shifted.
- "$\equiv$" means equal modulo $e/a$ for line charges, and modulo 1 for pure numbers.
- Quantisation is derived for electrons in a short-ranged one-electron Hamiltonian. The long-range field of the resulting charges is added afterwards, in a uniform medium of permittivity $\varepsilon$.

Symmetry supplies a list of classes, but does not choose among them. For MoSe₂ take an assumed closed-shell assignment: net charge $+qe$ on each Mo site and $-qe$ on each Se pair, with $q=4$. In projection, both are $C_3$ centres.

The strip is a band of domain 2, of width $W$, with domain 1 on both sides. It is neutral overall.

---

# Route 1: polarisation and potential

## Step 1. What does $C_3$ allow?

Represent the occupied bands by localised Wannier functions with centres $\mathbf r_w$, one electron each. With ions of charge $Z_je$ at $\boldsymbol\tau_j$, the formal polarisation is

$$\mathbf P=\frac eA\Big(\sum_j Z_j\boldsymbol\tau_j-\sum_w\mathbf r_w\Big).$$

Moving one centre to an equivalent site in another cell leaves the crystal unchanged, but shifts $\mathbf P$ by $e\mathbf R/A$, with $\mathbf R$ a lattice vector. So $\mathbf P$ is defined modulo $e\mathbf R/A$.

**Predict:** must a $C_3$-symmetric crystal have $\mathbf P=0$?

No. Rotation must return $\mathbf P$ up to one of these shifts. Write $\mathbf P=(e/A)(p_1\mathbf a_1+p_2\mathbf a_2)$. Since $C_3\mathbf a_1=\mathbf a_2$ and $C_3\mathbf a_2=-\mathbf a_1-\mathbf a_2$, the condition $C_3\mathbf P=\mathbf P+e\mathbf R/A$ reads

$$-p_1-p_2=n_1,\qquad p_1-2p_2=n_2,$$

with integers $n_1,n_2$. Solving,

$$p_1=\frac{n_2-2n_1}{3},\qquad p_2=-\frac{n_1+n_2}{3}.$$

With $s=n_1+n_2$ this is $p_1\equiv s/3$, $p_2\equiv-s/3$. There are three classes, $s=0,1,2$ modulo 3.

## Step 2. From polarisation to line charge

Build a half-plane from neutral cells, each with dipole $A\mathbf P$. After averaging over a cell, the charge density is $-\nabla\cdot\mathbf P$, and the jump of $\mathbf P$ at an edge with outward normal $\mathbf n$ gives $\mathbf P\cdot\mathbf n$ per length.

A real insulating edge may have other ions, or other filled edge bands. Each alters the charge by a whole number of $e$ per period. Therefore

$$\lambda_{\rm edge}\equiv\mathbf P\cdot\mathbf n=\frac eA\,p_2\,\frac{\sqrt3a}{2}=\frac{e}{a}p_2\equiv-\frac{s}{3}\frac ea .$$

**Predict:** at the twin boundary, do the charges of the two domains cancel or add?

The mirror reverses the normal component: $\mathbf P_2\cdot\mathbf n\equiv-\mathbf P_1\cdot\mathbf n$. A shift of domain 2 does not matter, because its cells are neutral. With domain 1 below,

$$\lambda\equiv(\mathbf P_1-\mathbf P_2)\cdot\mathbf n\equiv2\mathbf P_1\cdot\mathbf n\equiv-\frac{2s}{3}\frac ea\equiv\frac s3\frac ea .$$

They add, and the sum is still a multiple of $e/(3a)$. At the upper boundary of the strip the domains are exchanged, so its charge belongs to the class of $-\lambda$.

## Step 3. Which class does the model have?

Put Mo at the origin and the Se pair at $(\mathbf a_1+2\mathbf a_2)/3$. Then $p_2=-2q/3\equiv q/3$, so $s\equiv-q$ modulo 3. For $q=4$ this gives $s=2$: the boundary charge can be $2e/(3a)$ or $-e/(3a)$, but not zero. Any $q$ not divisible by 3 also excludes zero.

The smallest possible magnitude is

$$\lambda_0=\frac{e}{3a}.$$

## Step 4. The potential between the boundaries

Let the boundaries carry $+\lambda$ and $-\lambda$, with $\lambda>0$. A line of zero thickness has a divergent potential, so a cut-off is needed. Assume that each charge is spread uniformly over a cylindrical shell of radius $a$, and define a boundary's potential as the average over its shell. Let $W\ge2a$, so the shells do not overlap.

By Gauss's law, a shell has potential $-(\lambda/2\pi\varepsilon)\ln r$ at distance $r\ge a$ from its axis, up to a constant.

**Predict:** what is the average, over one shell, of the potential made by the other?

Outside its source this potential is harmonic, so its average over a circle equals its value at the centre. Hence the distance to insert is $W$:

$$\phi_+=\frac{\lambda}{2\pi\varepsilon}(-\ln a+\ln W),\qquad \phi_-=-\phi_+ .$$

The constants cancel because the total charge is zero. The difference is

$$\Phi=\phi_+-\phi_-=\frac{\lambda}{\pi\varepsilon}\ln\frac Wa .$$

## Step 5. When must the boundaries conduct?

Let $E_g$ be the energy from the highest filled level at the negative boundary to the lowest empty level at the positive boundary, before $\Phi$ is added. Assume that no insulating filling has a larger value.

**Predict:** does $\Phi$ widen or narrow this separation?

An electron has lower energy at the positive boundary. The separation becomes $E_g-e\Phi$. Once $e\Phi>E_g$, a filled level lies above an empty one and electrons cross the strip.

Every allowed insulating charge satisfies $|\lambda|\ge\lambda_0$. So no insulating state survives when

$$\frac{e^2}{3\pi\varepsilon a}\ln\frac Wa>E_g,\qquad\text{that is}\qquad W>W_c=a\exp\!\left(\frac{3\pi\varepsilon aE_g}{e^2}\right).$$

## Step 6. How full do the bands become?

Start from the insulating reference $\pm\lambda_0$ and transfer $\nu$ electrons per period. The remaining charge is $(e/a)(1/3-\nu)$. Assume one non-degenerate parabolic band at each boundary: an electron band at the positive one and a hole band at the negative one, both of mass $m$.

A band filled between $-k_F$ and $k_F$ holds $\nu=ak_F/\pi$ carriers per period. The two Fermi energies, measured from the band edges, add up to

$$2\,\frac{\hbar^2k_F^2}{2m}=B\nu^2,\qquad B=\frac{\pi^2\hbar^2}{ma^2}.$$

Define $J=\dfrac{e^2}{\pi\varepsilon a}\ln\dfrac Wa$. Transfer stops when the Fermi levels on both sides agree:

$$J\left(\tfrac13-\nu\right)=E_g+B\nu^2 .$$

The positive root, present when $J/3>E_g$, is

$$\nu=\frac{-J+\sqrt{J^2+4B(J/3-E_g)}}{2B}.$$

As $W\to\infty$, $J\to\infty$ and $\nu\to1/3$. The boundaries then become neutral, each with a partly filled band.

---

# Route 2: counting electrons and minimising energy

This route uses neither polarisation nor Wannier functions. It counts the charge of finite pieces, and it replaces the comparison of levels by an energy minimum.

## Step 1. Count the charge of a triangle

Cut from domain 1 a triangular flake with three zigzag sides related by $C_3$, each $N$ periods long. Fix the chemical potential in a gap shared by bulk and edges, away from any corner level. The bulk is neutral, so for large $N$

$$Q(N)=3Na\lambda_{\rm d}+Q_{\rm corners},$$

where $\lambda_{\rm d}$ is the charge per length of the downward-facing edge and $Q_{\rm corners}$ does not depend on $N$.

**Predict:** what does $Q(N+1)-Q(N)$ tell you?

The flake contains whole ions and a whole number of electrons. Both charges are integer multiples of $e$, and so is their difference:

$$3a\lambda_{\rm d}=ke\quad\Rightarrow\quad\lambda_{\rm d}=\frac{k}{3}\frac ea,\qquad k\in\mathbb Z .$$

The factor 3 is the number of sides.

## Step 2. Find $k$ by counting sites

Choose the triangle with Mo sites outermost. It has $(N+1)(N+2)/2$ Mo sites and $N(N+1)/2$ Se-pair sites. The assumed assignment gives

$$Q(N)=qe\,(N+1),$$

so $k=q=4$. Adding one electron per period to every side lowers $k$ by 3, hence $k\equiv1$ modulo 3.

**Predict:** could hopping between the sites spoil such a count?

Test it on a smaller model with $q=1$: one orbital per site, energy $+\Delta$ on Mo sites and $-\Delta$ on Se-pair sites, and nearest-neighbour hopping $t$. Each Mo site has an ion of charge $+e$, and levels below zero are filled. With $T$ the matrix of neighbours,

$$H=\begin{pmatrix}\Delta&tT\\tT^{\rm T}&-\Delta\end{pmatrix},\qquad H^2=\Delta^2+t^2\begin{pmatrix}TT^{\rm T}&0\\0&T^{\rm T}T\end{pmatrix}.$$

So every level satisfies $|E|\ge\Delta$. None crosses zero as $t$ is switched on, and the number of filled levels remains the number of Se-pair sites. For $N=2$ and $N=3$ it is 3 and 6. The charge is still $e(N+1)$, and its slope still gives $k=1$.

## Step 3. Close the count with ribbons

An insulating ribbon of period $a$ has completely filled bands, so its total charge per period is an integer times $e$. Changing one edge while keeping the other therefore changes the edge charge by a multiple of $e/a$. This is the meaning of "modulo $e/a$".

Now take a wide ribbon with domain 1 below and domain 2 above. Let its top edge be the mirror image of its bottom edge.

**Predict:** what must the twin boundary carry?

The two outer edges have equal charges $\lambda_{\rm d}$. The total must be an integer per period:

$$2\lambda_{\rm d}+\lambda\equiv0\quad\Rightarrow\quad\lambda\equiv-\frac{2k}{3}\frac ea\equiv\frac k3\frac ea .$$

The result is again a multiple of $e/(3a)$. The value of $k$ was found for an edge with outer Mo sites. In the orientation of Route 1, with the Se pair at $(\mathbf a_1+2\mathbf a_2)/3$, the upward-facing edge can end in this way, since moving the pair by $-\mathbf a_2$ puts it just below the Mo row. The downward-facing edge then has $k\equiv-q\equiv2$, and $\lambda\equiv2e/(3a)$, as in Route 1. Reversing the orientation reverses the sign, and both signs occur in the strip.

For the strip, use a ribbon with domain 1 at both outer edges. A ribbon of domain 1 alone shows that its outer charges sum to zero modulo $e/a$. So the two twin-boundary charges do too. The smallest insulating pair is again $\pm e/(3a)$.

## Step 4. Obtain the potential from an energy

Use a different assumed profile: each line is a Gaussian of variance $b^2$ along each cross-section axis. In two-dimensional Fourier space,

$$\rho_{\mathbf k}=\lambda e^{-k^2b^2/2}\left(1-e^{-i\mathbf k\cdot\mathbf W}\right).$$

The electrostatic energy per length is

$$u=\frac12\int\frac{d^2k}{(2\pi)^2}\frac{|\rho_{\mathbf k}|^2}{\varepsilon k^2}
=\frac{\lambda^2}{2\pi\varepsilon}\,G,\qquad
G=\int_0^\infty\frac{dk}{k}\,e^{-k^2b^2}\,[1-J_0(kW)],$$

where $J_0$, a Bessel function, comes from the angular average of $\cos(\mathbf k\cdot\mathbf W)$.

**Predict:** which derivative removes the awkward $1/k$?

The one with respect to $W$:

$$\frac{dG}{dW}=\int_0^\infty e^{-k^2b^2}J_1(kW)\,dk=\frac{1-e^{-W^2/4b^2}}{W}.$$

Since $G(0)=0$, integration gives, with $x=W^2/4b^2$,

$$G=\tfrac12\left[\ln x+\gamma+E_1(x)\right],\qquad E_1(x)=\int_x^\infty\frac{e^{-t}}{t}\,dt,$$

where $\gamma$ is Euler's constant. Choose $b=\tfrac12ae^{\gamma/2}$. Then

$$G=\ln\frac Wa+\tfrac12E_1(x).$$

Moving a further charge $d\lambda$ from the negative to the positive line costs $\Phi\,d\lambda$, so

$$\Phi=\frac{du}{d\lambda}=\frac{\lambda}{\pi\varepsilon}G\;\longrightarrow\;\frac{\lambda}{\pi\varepsilon}\ln\frac Wa\qquad(W\gg a).$$

Changing the profile has changed the short-distance term, but not the factor before the logarithm.

## Step 5. Let the energy decide

Per period, transferring $\nu$ electrons costs $E_g\nu$. The same two parabolic bands as before add the kinetic energy

$$2\,\frac{a}{2\pi}\int_{-\pi\nu/a}^{\pi\nu/a}\frac{\hbar^2k^2}{2m}\,dk=\frac{B\nu^3}{3}.$$

For $W\gg a$, with $\lambda=(e/a)(1/3-\nu)$, the total is

$$\mathcal E(\nu)=E_g\nu+\frac{B\nu^3}{3}+\frac J2\left(\tfrac13-\nu\right)^2 .$$

**Predict:** which single number decides whether the insulator is stable against this transfer?

The slope at $\nu=0$:

$$\mathcal E'(0)=E_g-\frac J3 .$$

It is negative when $e\Phi$ of the reference state exceeds $E_g$. Moreover $\mathcal E''=2B\nu+J>0$ and $\mathcal E'(1/3)=E_g+B/9>0$. So there is one minimum, and it lies strictly between $\nu=0$ and $\nu=1/3$: the filling is fractional. Setting $\mathcal E'=0$ reproduces the balance equation of Route 1.

---

# Put in numbers

Take the period from bulk 2H-MoSe₂: $a=$ 3.289 Å at 300 K (compiled value, listed by arXiv:1605.07067). The other parameters are assumed: $\varepsilon=$ 10 $\varepsilon_0$, $E_g=$ 1.5 eV and $m=$ 1 free-electron mass. The results below belong to this model.

**Predict:** is a strip of width 20 nm insulating?

The smallest polar charge is $\lambda_0/e=$ 1.01 nm⁻¹, and the critical width is $W_c=$ 4.30 nm. The strip is wider than that. Its insulating state would have $e\Phi=$ 2.40 eV, above the gap, so it must conduct.

| $W$ (nm) | $\nu$ | remaining charge $\lambda a/e$ |
|---|---|---|
| 20 | 0.113 | 0.221 |
| 2000 | 0.214 | 0.119 |

The wider strip is closer to $\nu=1/3$. At both widths, the $E_1$ term of Route 2 is less than a millionth of the logarithm.

# What each route assumes

**Shared premises.** The bulk is a neutral, $C_3$-symmetric insulator. The boundary keeps period $a$, and electrons fill one-electron bands. The medium is uniform, and $E_g$ bounds the gap of every insulating filling. The site charges select a class that excludes zero.

**Route 1** also assumes localised Wannier functions for the occupied bands. It places the line charge on shells of radius $a$, with $W\ge2a$, and finds the filling by equating Fermi levels.

**Route 2** needs no Wannier functions. It assumes that flakes and ribbons with insulating edges can be cut, and that distant edges and corners contribute separately to the charge. It uses Gaussian lines with $W\gg a$, and finds the filling from the lowest energy.

**A last prediction:** what if the boundary triples its period to $3a$?

The ribbon count now requires an integer charge per length $3a$. Line charges are then fixed modulo $e/(3a)$, and $\lambda=0$ joins the allowed insulating values. The forced metal therefore depends on the premise that the period remains $a$.